# Debugging a numerical check: Silicon Carbide Oxidation: Origin of the Factor 1.5 in the Parabolic Constant

```python
"""
Linear-parabolic oxidation of SiC with CO as the carbon product.
Result under test: X^2 + A X = B (t + tau), with
  A = 2 (1 + nu k/h + kr/hq) / (nu k/D + kr/Dq)
  B = 2 (k Cs - kr Qs) / (N (nu k/D + kr/Dq))
and B -> B_silicon / 1.5 when CO does not retard the interface reaction.
X: oxide thickness; nu: O2 molecules used per SiO2 unit formed;
C, Q: O2 and CO concentrations in the oxide; Cs, Qs: their values in
equilibrium with the gas; D, Dq: diffusivities; h, hq: surface transfer
coefficients; k, kr: interface coefficients, rate per SiC = k C - kr Q;
N: SiO2 units per volume. The worked example uses SI units internally.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf


def law_constants(nu, D, Dq, h, hq, k, kr, Cs, Qs, N):
    slope = nu * k / D + kr / Dq
    A = 2 * (1 + nu * k / h + kr / hq) / slope
    B = 2 * (k * Cs - kr * Qs) / (N * slope)
    return A, B


def flux_from_balances(X, nu, D, Dq, h, hq, k, kr, Cs, Qs):
    """Solve the five flux balances for C0, Ci, Q0, Qi and the rate F."""
    M = np.array([
        [h, 0, 0, 0, nu],
        [D / X, -D / X, 0, 0, -nu],
        [0, k, 0, -kr, -1],
        [0, 0, -Dq / X, Dq / X, -1],
        [0, 0, hq, 0, -1]], dtype=float)
    return np.linalg.solve(M, np.array([h * Cs, 0, 0, 0, hq * Qs]))[-1]


def oxygen_per_oxide(element_matrix):
    """Columns: solid, O2, SiO2, then the carbon product if there is one."""
    basis = sp.Matrix(element_matrix).nullspace()
    assert len(basis) == 1
    return sp.Rational(basis[0][1] / basis[0][2])


# Stoichiometry from conservation of Si, C and O
nu_co = oxygen_per_oxide([[1, 0, -1, 0], [1, 0, 0, -1], [0, 2, -2, -1]])
nu_co2 = oxygen_per_oxide([[1, 0, -1, 0], [1, 0, 0, -1], [0, 2, -2, -2]])
nu_si = oxygen_per_oxide([[1, 0, -1], [0, 2, -2]])
assert nu_co == sp.Rational(3, 2) and nu_co2 == 2 and nu_si == 1
nu_co, nu_co2, nu_si = float(nu_co), float(nu_co2), float(nu_si)

# Growth rate B/(N-free form 2X+A) against direct solution of the balances
rng = np.random.default_rng(4)
for _ in range(50):
    X, D, Dq, h, hq, k, kr = rng.uniform(0.2, 3.0, 7)
    Cs, Qs, N = 1.0, 0.05, 7.0
    A, B = law_constants(nu_co, D, Dq, h, hq, k, kr, Cs, Qs, N)
    F = flux_from_balances(X, nu_co, D, Dq, h, hq, k, kr, Cs, Qs)
    assert abs(F / N - B / (2 * X + A)) < 1e-11
    r = kr * D / (nu_co * k * Dq)
    factored = 2 * D * Cs / (nu_co * N) * (1 - kr * Qs / (k * Cs)) / (1 + r)
    assert abs(factored - B) < 1e-12


def simulate_growth(nu, kr, Dq):
    """Time-dependent diffusion of both gases with a moving interface.

    Conservative finite volumes on a mesh that stretches with the oxide.
    Scaled units: D = N = 1. Returns fitted B, law B and worst time error.
    """
    n, D, k, h, hq, Cs, N, X_start = 20, 1.0, 2.0, 20.0, 20.0, 1e-3, 1.0, 0.05
    width = 1.0 / n
    face = np.arange(1, n) * width

    def rhs(t, y):
        X = y[-1]
        C, Q = y[:n] / X, y[n:2 * n] / X
        half = 0.5 * X * width
        F = (k * C[-1] - kr * Q[-1]) / (1 + half * (nu * k / D + kr / Dq))
        V = F / N
        gC = -D * np.diff(C) / (X * width) - face * V * (C[1:] + C[:-1]) / 2
        gQ = -Dq * np.diff(Q) / (X * width) - face * V * (Q[1:] + Q[:-1]) / 2
        gC = np.concatenate(([(Cs - C[0]) / (1 / h + half / D)], gC, [nu * F]))
        gQ = np.concatenate(([-Q[0] / (1 / hq + half / Dq)], gQ, [-F]))
        return np.concatenate((-np.diff(gC) / width, -np.diff(gQ) / width, [V]))

    def thick_enough(t, y):
        return y[-1] - 5.0
    thick_enough.terminal = True
    start = np.zeros(2 * n + 1)
    start[-1] = X_start
    run = solve_ivp(rhs, (0, 1e6), start, method="BDF", rtol=1e-7,
                    atol=1e-11, events=thick_enough, max_step=1000.0)
    assert run.status == 1
    keep = run.y[-1] > 0.5
    X, t = run.y[-1][keep], run.t[keep]
    coeff = np.linalg.lstsq(np.column_stack((X**2, X, np.ones_like(X))),
                            t, rcond=None)[0]
    A, B = law_constants(nu, D, Dq, h, hq, k, kr, Cs, 0.0, N)
    t_law = (X**2 + A * X - X_start**2 - A * X_start) / B
    return 1 / coeff[0], B, np.max(np.abs(t_law / t - 1))


# Storage terms of order Cs/N = 1e-3 are absent from the law: tolerance 5e-3
sim_si = simulate_growth(nu_si, 0.0, 1.0)
sim_fast = simulate_growth(nu_co, 1.0, 100.0)
sim_slow = simulate_growth(nu_co, 1.0, 0.2)
for fitted, predicted, time_error in (sim_si, sim_fast, sim_slow):
    assert abs(fitted / predicted - 1) < 5e-3
    assert time_error < 5e-3
ratio_fast = sim_si[0] / sim_fast[0]
ratio_slow = sim_si[0] / sim_slow[0]
assert abs(ratio_fast - 1.5) < 0.015
assert ratio_slow > 3.5

# Irreversible power-law kinetics give the same thick-oxide B
for order in (0.5, 1.5):
    X = 1e6
    ci = brentq(lambda c: (1 - c) / (nu_co * X) - c**order, 0.0, 1.0,
                xtol=1e-16)
    B_local = 2 * X * (1 - ci) / (nu_co * X)
    assert abs(B_local / (2 / nu_co) - 1) < 1e-3


# Moving-boundary similarity solution X = 2 lam sqrt(D t), C = 0 at interface
def similarity_B_ratio(s):
    lam = brentq(lambda x: np.sqrt(np.pi) * x * np.exp(x * x) * erf(x) - s,
                 1e-8, 2.0, xtol=1e-15)
    return 4 * lam**2 / (2 * s)


for s in (0.01, 0.03):
    assert abs(similarity_B_ratio(s) - (1 - s / 3)) < s**2


# CO burning to CO2 inside the oxide: O2 demand from a boundary-value problem
def burning_demand(kappa):
    def ode(z, y):
        return np.vstack((y[1], kappa**2 * y[0] / 2, y[3], kappa**2 * y[2]))

    def ends(a, b):
        return np.array([b[0], b[1] + nu_co, a[2], b[3] - 1])
    z = np.linspace(0, 1, 40)
    sol = solve_bvp(ode, ends, z, np.zeros((4, z.size)), tol=1e-7)
    assert sol.success
    return sol.y[0, 0]


burn = {kap: burning_demand(kap) for kap in (0.1, 1.0, 5.0)}
for kap, demand in burn.items():
    assert abs(demand - (2 - np.tanh(kap) / (2 * kap))) < 1e-5
    assert nu_co < demand < nu_co2

# Worked example: rough values, dry oxidation, carbon-face regime
nm, hour, cm = 1e-9, 3600.0, 1e-2
T, p_torr = 1473.0, 760.0
D, Cs, k = 2.5e-8 * cm**2, 5e16 / cm**3, 2e-3 * cm
density, molar_mass = 2200.0, 60.08e-3
N = density * const.N_A / molar_mass
inf = np.inf


def example_constants(nu, k_face=k):
    return law_constants(nu, D, D, inf, inf, k_face, 0.0, Cs, 0.0, N)


def grow_time(X, A, B):
    return (X * X + A * X) / B


def thickness(t, A, B):
    return 2 * B * t / (A + np.sqrt(A * A + 4 * B * t))


A_c, B_c = example_constants(nu_co)
A_s, B_s = example_constants(nu_si)
target = 500 * nm
t_c, t_s = grow_time(target, A_c, B_c), grow_time(target, A_s, B_s)
X_c, X_s = thickness(12 * hour, A_c, B_c), thickness(12 * hour, A_s, B_s)

# Gas film: transfer coefficient referred to concentration in the oxide
pressure = p_torr * const.torr
gas_transfer = 1.0 * cm
h_film = gas_transfer * pressure / (const.k * T) / Cs
film_share = nu_co * k / h_film
t_quad = quad(lambda X: N / (Cs * flux_from_balances(
    X, nu_co, D, D, h_film, h_film, k, 0.0, 1.0, 0.0)), 1e-3 * nm, target)[0]
assert abs(t_quad / t_c - 1) < 1e-3


def rate_ratio(X):
    args = (D, D, h_film, h_film, k, 0.0, 1.0, 0.0)
    return (flux_from_balances(X, nu_si, *args)
            / flux_from_balances(X, nu_co, *args))


rate_ratios = [(x, rate_ratio(x * nm)) for x in (50, 500, 5000)]
for x, value in rate_ratios:
    y = k * x * nm / D
    assert abs(value - (1 + nu_co * y) / (1 + y)) < 1e-3

# Sizes of neglected effects
k_si_face = k / 5
A_face, B_face = example_constants(nu_co, k_si_face)
t_face = grow_time(target, A_face, B_face)
A_2, B_2 = example_constants(nu_co2)
t_co2 = grow_time(target, A_2, B_2)
X_init = 20 * nm
t_init = grow_time(X_init, A_c, B_c)
E_act, dT = 1.2, 10.0
dB_T = np.exp(E_act * const.e / const.k * (1 / T - 1 / (T + dT))) - 1
left_carbon = 1e15 / cm**2
left_fraction = left_carbon / (N * target)
nu_left = nu_co - left_fraction / 2
permeability_ratio = 0.1
ci_ratio = 1 / (1 + nu_co * k * target / D)
p_co = p_torr * (1 - ci_ratio) / (nu_co * permeability_ratio)
free_energy = -8e5
log10_K = -free_energy / (const.R * T) / np.log(10)
torr_per_bar = const.bar / const.torr
p_eq = torr_per_bar * 10**(2 / 3 * (np.log10(p_co / torr_per_bar) - log10_K))
storage = Cs / (nu_co * N) / 3

um2h, nm2h = 1e-12 / hour, nm**2 / hour
print(f"O2 per SiO2: Si {nu_si:.1f}, SiC to CO {nu_co:.1f}, to CO2 {nu_co2:.1f}")
print(f"Simulation, B_Si/B_SiC, fast CO (r = {1/300:.4f}): {ratio_fast:.3f}")
print(f"Simulation, B_Si/B_SiC, slow CO (r = {1/0.6:.3f}): {ratio_slow:.3f}")
worst = max(s[2] for s in (sim_si, sim_fast, sim_slow))
print(f"Simulation, worst relative time error of law: {worst:.1e}")
print(f"Temperature: {T:.0f} K")
print(f"O2 pressure: {p_torr:.0f} Torr")
print(f"O2 diffusivity D: {D/cm**2:.2e} cm2/s")
print(f"O2 solubility C*: {Cs*cm**3:.1e} cm^-3")
print(f"Interface coefficient k: {k/cm:.1e} cm/s")
print(f"Oxide density: {density/1000:.1f} g/cm3")
print(f"SiO2 units N: {N*cm**3:.3e} cm^-3")
print(f"B, silicon-like reference: {B_s/nm2h:.0f} nm2/h")
print(f"B, SiC: {B_c/nm2h:.0f} nm2/h = {B_c/um2h:.4f} um2/h")
print(f"Ratio of B values: {B_s/B_c:.3f}")
print(f"A, silicon-like reference: {A_s/nm:.1f} nm")
print(f"A, SiC: {A_c/nm:.1f} nm")
print(f"B/A, reference: {B_s/A_s/nm*hour:.1f} nm/h")
print(f"B/A, SiC: {B_c/A_c/nm*hour:.1f} nm/h")
print(f"Time to {target/nm:.0f} nm, reference: {t_s/hour:.2f} h")
print(f"Time to {target/nm:.0f} nm, SiC: {t_c/hour:.2f} h")
print(f"Thickness after 12 h, reference: {X_s/nm:.1f} nm")
print(f"Thickness after 12 h, SiC: {X_c/nm:.1f} nm")
for x, value in rate_ratios:
    print(f"Growth-rate ratio reference/SiC at {x} nm: {value:.3f}")
for r in (0.01, 0.1, 1.0):
    kr = r * nu_co * k
    B_r = law_constants(nu_co, D, D, inf, inf, k, kr, Cs, 0.0, N)[1]
    print(f"B_Si/B_SiC with CO retardation r = {r:.2f}: {B_s/B_r:.3f}")
print(f"Silicon face, assumed k: {k_si_face/cm:.1e} cm/s")
print(f"Silicon face, A: {A_face/nm:.1f} nm")
print(f"Silicon face, time to 500 nm: {t_face/hour:.2f} h")
print(f"All carbon to CO2, B: {B_2/nm2h:.0f} nm2/h")
print(f"All carbon to CO2, time to 500 nm: {t_co2/hour:.2f} h")
for kap, demand in burn.items():
    print(f"CO burning in oxide, kappa X = {kap:.1f}: nu_eff {demand:.3f}")
print(f"Fast initial growth, assumed thickness: {X_init/nm:.0f} nm")
print(f"Fast initial growth, time saved at most: {t_init/hour:.3f} h")
print(f"Assumed activation energy of B: {E_act:.1f} eV")
print(f"Change of B for +{dT:.0f} K: {100*dB_T:.1f} %")
print(f"Assumed gas transfer coefficient: {gas_transfer/cm:.1f} cm/s")
print(f"Gas-film/interface resistance ratio: {film_share:.1e}")
print(f"Assumed retained carbon: {left_carbon*cm**2:.0e} cm^-2")
print(f"Retained carbon fraction at 500 nm: {100*left_fraction:.3f} %")
print(f"O2 per SiO2 with retained carbon: {nu_left:.4f}")
print(f"Assumed CO/O2 permeability ratio: {permeability_ratio:.1f}")
print(f"Interface O2 at 500 nm, C_i/C*: {ci_ratio:.3f}")
print(f"Interface CO pressure at 500 nm: {p_co:.0f} Torr")
print(f"Assumed reaction free energy: {free_energy/1000:.0f} kJ/mol")
print(f"log10 of equilibrium constant (1 bar): {log10_K:.1f}")
print(f"Equilibrium O2 pressure at interface: {p_eq:.1e} Torr")
print(f"Quasi-steady relative error of B: {storage:.1e}")
print("ALL CHECKS PASSED")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 152, in <module>
    assert abs(demand - (2 - np.tanh(kap) / (2 * kap))) < 1e-5
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The fault was in the program, in the boundary-value problem for CO burning inside the oxide. The O2 equation took its loss term from the O2 concentration (`y[0]`), whereas the stated model, first order in CO with O2 in excess, takes it from the CO concentration (`y[2]`). That one index is corrected, and one garbled comment above the flux-balance test is reworded. The formula, the tested quantities, the cases and all tolerances are unchanged.

Diff:

```diff
@@ -51,5 +51,5 @@
 nu_co, nu_co2, nu_si = float(nu_co), float(nu_co2), float(nu_si)
 
-# Growth rate B/(N-free form 2X+A) against direct solution of the balances
+# Growth rate B/(2X+A) against direct solution of the flux balances
 rng = np.random.default_rng(4)
 for _ in range(50):
@@ -135,8 +135,9 @@
 
 
-# CO burning to CO2 inside the oxide: O2 demand from a boundary-value problem
+# CO burning to CO2 inside the oxide: O2 demand from a boundary-value problem.
+# Unknowns: O2, its gradient, CO, its gradient; half an O2 is lost per CO.
 def burning_demand(kappa):
     def ode(z, y):
-        return np.vstack((y[1], kappa**2 * y[0] / 2, y[3], kappa**2 * y[2]))
+        return np.vstack((y[1], kappa**2 * y[2] / 2, y[3], kappa**2 * y[2]))
 
     def ends(a, b):
```

After the repair:

```
O2 per SiO2: Si 1.0, SiC to CO 1.5, to CO2 2.0
Simulation, B_Si/B_SiC, fast CO (r = 0.0033): 1.505
Simulation, B_Si/B_SiC, slow CO (r = 1.667): 3.997
Simulation, worst relative time error of law: 3.3e-04
Temperature: 1473 K
O2 pressure: 760 Torr
O2 diffusivity D: 2.50e-08 cm2/s
O2 solubility C*: 5.0e+16 cm^-3
Interface coefficient k: 2.0e-03 cm/s
Oxide density: 2.2 g/cm3
SiO2 units N: 2.205e+22 cm^-3
B, silicon-like reference: 40813 nm2/h
B, SiC: 27209 nm2/h = 0.0272 um2/h
Ratio of B values: 1.500
A, silicon-like reference: 250.0 nm
A, SiC: 166.7 nm
B/A, reference: 163.3 nm/h
B/A, SiC: 163.3 nm/h
Time to 500 nm, reference: 9.19 h
Time to 500 nm, SiC: 12.25 h
Thickness after 12 h, reference: 585.9 nm
Thickness after 12 h, SiC: 494.1 nm
Growth-rate ratio reference/SiC at 50 nm: 1.143
Growth-rate ratio reference/SiC at 500 nm: 1.400
Growth-rate ratio reference/SiC at 5000 nm: 1.488
B_Si/B_SiC with CO retardation r = 0.01: 1.515
B_Si/B_SiC with CO retardation r = 0.10: 1.650
B_Si/B_SiC with CO retardation r = 1.00: 3.000
Silicon face, assumed k: 4.0e-04 cm/s
Silicon face, A: 833.3 nm
Silicon face, time to 500 nm: 24.50 h
All carbon to CO2, B: 20407 nm2/h
All carbon to CO2, time to 500 nm: 15.31 h
CO burning in oxide, kappa X = 0.1: nu_eff 1.502
CO burning in oxide, kappa X = 1.0: nu_eff 1.619
CO burning in oxide, kappa X = 5.0: nu_eff 1.900
Fast initial growth, assumed thickness: 20 nm
Fast initial growth, time saved at most: 0.137 h
Assumed activation energy of B: 1.2 eV
Change of B for +10 K: 6.6 %
Assumed gas transfer coefficient: 1.0 cm/s
Gas-film/interface resistance ratio: 3.0e-05
Assumed retained carbon: 1e+15 cm^-2
Retained carbon fraction at 500 nm: 0.091 %
O2 per SiO2 with retained carbon: 1.4995
Assumed CO/O2 permeability ratio: 0.1
Interface O2 at 500 nm, C_i/C*: 0.143
Interface CO pressure at 500 nm: 4343 Torr
Assumed reaction free energy: -800 kJ/mol
log10 of equilibrium constant (1 bar): 28.4
Equilibrium O2 pressure at interface: 3.0e-16 Torr
Quasi-steady relative error of B: 5.0e-07
ALL CHECKS PASSED
```
